# Work and the Ohmic–Hall Split of a Static Second-Order Current: test program

```python
"""
Result under test: a static current j_a = sigma_abc E_b E_c does no work for
every E exactly when the totally symmetrized sigma vanishes. The symmetrized
tensor is the ohmic part; the remainder is the Hall part.
Example: tilted massive Dirac valley, chi = +1, and its time-reversed partner,
chi = -1, with H = chi*w*kx + v*(chi*kx*sx + ky*sy) + m*sz.
Symbols: v, w = velocity and tilt times hbar (eV angstrom); m = half gap
parameter (eV); mu = chemical potential; tau = relaxation time; f0 = Fermi
function. Electron charge is -e. Fields are in V/angstrom, times in fs.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.special import expit

rng = np.random.default_rng(7)


def split(tensor):
    """Return the ohmic and Hall parts of a quadratic response tensor."""
    t = (tensor + tensor.transpose(0, 2, 1)) / 2
    ohmic = (t + t.transpose(1, 2, 0) + t.transpose(2, 0, 1)) / 3
    return ohmic, t - ohmic


def response(tensor, field):
    return np.einsum("abc,b,c->a", tensor, field, field)


def work(tensor, field):
    return field @ response(tensor, field)


# ---- General tensors: work at chosen fields determines the ohmic part ----
sigma = rng.normal(size=(3, 3, 3))
ohm, hall = split(sigma)
axes = np.eye(3)
for a, b, c in itertools.product(range(3), repeat=3):
    p, q, r = axes[a], axes[b], axes[c]
    polar = (work(sigma, p + q + r) - work(sigma, p + q)
             - work(sigma, q + r) - work(sigma, r + p)
             + work(sigma, p) + work(sigma, q) + work(sigma, r)) / 6
    assert abs(polar - ohm[a, b, c]) < 1e-12

# Null space of the work map, found numerically, against the Hall projector.
counts = {}
for dim in (2, 3):
    size = dim**3
    rows = []
    for field in rng.normal(size=(60, dim)):
        field = field / np.linalg.norm(field)
        rows.append(np.einsum("a,b,c->abc", field, field, field).ravel())
    basis = np.eye(size).reshape(size, dim, dim, dim)
    antisym = [(t - t.transpose(0, 2, 1)).ravel() for t in basis]
    workless = null_space(np.array(rows + antisym), rcond=1e-10)
    allowed = null_space(np.array(antisym), rcond=1e-10)
    projector = np.array([split(t)[1].ravel() for t in basis]).T
    assert np.allclose(workless @ workless.T, projector, atol=1e-10)
    n_all, n_hall = allowed.shape[1], workless.shape[1]
    counts[dim] = (n_all, n_all - n_hall, n_hall)

# Gradient and curl forms, with derivatives taken numerically in field space.
field3 = np.array([0.7, -0.4, 1.1])
step = 1e-4
grad = np.array([(work(sigma, field3 + step * u)
                  - work(sigma, field3 - step * u)) / (2 * step)
                 for u in axes])
jac = np.array([(response(sigma, field3 + step * u)
                 - response(sigma, field3 - step * u)) / (2 * step)
                for u in axes])  # jac[b, a] = d j_a / d E_b
curl = np.array([jac[1, 2] - jac[2, 1], jac[2, 0] - jac[0, 2],
                 jac[0, 1] - jac[1, 0]])
assert np.allclose(grad / 3, response(ohm, field3), atol=1e-6)
assert np.allclose(np.cross(curl, field3) / 3,
                   response(hall, field3), atol=1e-6)
levi = np.zeros((3, 3, 3))
for a, b, c in itertools.permutations(range(3)):
    levi[a, b, c] = np.linalg.det(axes[[a, b, c]])
sigma_sym = (sigma + sigma.transpose(0, 2, 1)) / 2
bmat = 2 / 3 * np.einsum("dba,abc->dc", levi, sigma_sym)
assert abs(np.trace(bmat)) < 1e-12
assert np.allclose(np.cross(bmat @ field3, field3), response(hall, field3))

# ---- Dirac valley: inputs and grid ----
HBAR = const.hbar / const.e * 1e15       # eV fs
AMP = const.e * 1e15                     # ampere per (e/fs)
V, W, M = 3.0, 1.0, 0.05                 # eV A, eV A, eV
MU, KT, TAU = 0.10, 0.01, 100.0          # eV, eV, fs
E_SIZE = 2e-6                            # V/A
line = np.linspace(-0.25, 0.25, 401)
dk = line[1] - line[0]
KX, KY = np.meshgrid(line, line, indexing="ij")
K = (KX, KY)
D = np.sqrt(V**2 * (KX**2 + KY**2) + M**2)
CELL = dk**2 / (4 * np.pi**2)
F0 = {chi: expit((MU - chi * W * KX - D) / KT) for chi in (1, -1)}
NODES, WEIGHTS = np.polynomial.laguerre.laggauss(16)


def band(x, y, chi):
    """Band velocity times hbar, and Berry curvature, of the upper band."""
    d = np.sqrt(V**2 * (x * x + y * y) + M**2)
    return (chi * W + V**2 * x / d, V**2 * y / d,
            -chi * V**2 * M / (2 * d * d * d))


def hamiltonian(x, y, chi):
    off = V * (chi * x - 1j * y)
    return np.array([[chi * W * x + M, off],
                     [np.conj(off), chi * W * x - M]])


# Velocity and curvature against eigenvalues and eigenvectors of H.
for chi in (1, -1):
    x0, y0, h = 0.013, -0.021, 1e-4
    vx, vy, curvature = band(x0, y0, chi)
    top = lambda x, y: np.linalg.eigvalsh(hamiltonian(x, y, chi))[1]
    assert abs((top(x0 + h, y0) - top(x0 - h, y0)) / (2 * h) - vx) < 1e-3
    assert abs((top(x0, y0 + h) - top(x0, y0 - h)) / (2 * h) - vy) < 1e-3
    corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
    u = [np.linalg.eigh(hamiltonian(x0 + i * h / 2, y0 + j * h / 2, chi))[1][:, 1]
         for i, j in corners]
    loop = np.prod([np.vdot(u[i], u[(i + 1) % 4]) for i in range(4)])
    assert abs(-np.angle(loop) / h**2 / curvature - 1) < 1e-3

# The exponential-memory distribution solves the static Boltzmann equation.
shift = TAU / HBAR * E_SIZE * np.array([0.8, 0.6])


def fermi(x, y):
    return expit((MU - W * x - np.sqrt(V**2 * (x*x + y*y) + M**2)) / KT)


def memory(offset):
    return quad(lambda s: np.exp(-s) * fermi(0.021 + (s + offset) * shift[0],
                                             0.004 + (s + offset) * shift[1]),
                0, 40, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


slope = (memory(1e-2) - memory(-1e-2)) / 2e-2
assert abs(slope) > 1e-3
assert abs(memory(0) - slope - fermi(0.021, 0.004)) < 1e-6


def current(field, chi=1):
    """Sheet current (A/angstrom) from field-free bands and curvature.

    The shift of the distribution is kept beyond second order in the field;
    field-induced changes of the bands and curvature are left out.
    """
    q = TAU / HBAR * np.asarray(field)
    total = np.zeros(2)
    for s, weight in zip(NODES, WEIGHTS):
        vx, vy, om = band(KX - s * q[0], KY - s * q[1], chi)
        total += weight * np.array([np.sum(F0[chi] * (vx + field[1] * om)),
                                    np.sum(F0[chi] * (vy - field[0] * om))])
    return -AMP / HBAR * CELL * total


REST = {chi: current(np.zeros(2), chi) for chi in (1, -1)}


def even_current(field, valleys=(1,)):
    return sum((current(field, c) + current(-field, c) - 2 * REST[c]) / 2
               for c in valleys)


def extract_tensor(valleys):
    """Second-order tensor from currents at three small fields."""
    e = 5e-8
    jx = even_current(np.array([e, 0.0]), valleys) / e**2
    jy = even_current(np.array([0.0, e]), valleys) / e**2
    jd = even_current(np.array([e, e]), valleys) / e**2
    t = np.zeros((2, 2, 2))
    t[:, 0, 0], t[:, 1, 1] = jx, jy
    t[:, 0, 1] = t[:, 1, 0] = (jd - jx - jy) / 2
    return t


# ---- Response formulas: third band derivative and Berry dipole ----
delta = np.eye(2)
drude = np.zeros((2, 2, 2))
drude_coarse = np.zeros((2, 2, 2))
for a, b, c in itertools.product(range(2), repeat=3):
    third = (-V**4 * (delta[a, b] * K[c] + delta[b, c] * K[a]
                      + delta[a, c] * K[b]) / D**3
             + 3 * V**6 * K[a] * K[b] * K[c] / D**5)
    factor = -AMP * TAU**2 / HBAR**3 * CELL
    drude[a, b, c] = factor * np.sum(F0[1] * third)
    drude_coarse[a, b, c] = 4 * factor * np.sum((F0[1] * third)[::2, ::2])
mesh_shift = np.abs(drude - drude_coarse).max() / np.abs(drude).max()
assert mesh_shift < 1e-6
dipole = np.array([np.sum(F0[1] * 3 * V**4 * M * k / (2 * D**5)) * CELL
                   for k in K])
turn = np.array([[0.0, 1.0], [-1.0, 0.0]])    # E x z = turn @ E
berry = AMP * TAU / HBAR**2 * np.einsum("b,ac->abc", dipole, turn)
berry = (berry + berry.transpose(0, 2, 1)) / 2

single = extract_tensor((1,))
ohmic1, hall1 = split(single)
pair = extract_tensor((1, -1))
ohmic2, hall2 = split(pair)
norm = np.linalg.norm
assert norm(ohmic1 - drude) < 1e-3 * norm(drude)
assert norm(hall1 - berry) < 1e-3 * norm(berry)
assert norm(ohmic2) < 1e-4 * norm(ohmic1)
assert norm(hall2 - 2 * berry) < 1e-3 * norm(2 * berry)

# A field along y: the band and Berry-dipole terms kept here give a transverse
# current without Hall part and without work. Field-induced corrections of
# order tau^0, left out here, add a small Hall current in this direction.
ey = np.array([0.0, 1.0])
assert abs(response(ohmic1, ey)[0]) > 0.01 * norm(ohmic1)
assert norm(response(hall1, ey)) < 1e-3 * norm(hall1)
assert abs(work(single, ey)) < 1e-4 * norm(single)

# Forward and reverse power, and the first neglected even order in the field.
unit30 = np.array([np.cos(np.pi / 6), np.sin(np.pi / 6)])


def powers(size):
    e = size * unit30
    return e @ (current(e) - REST[1]), -e @ (current(-e) - REST[1])


def excess(size):
    e = size * unit30
    second = response(drude + berry, e)
    return norm(even_current(e) - second) / norm(second)


small = powers(E_SIZE / 10)
cubic_small = work(drude, E_SIZE / 10 * unit30)
assert abs((small[0] - small[1]) / 2 / cubic_small - 1) < 1e-3
forward, reverse = powers(E_SIZE)
assert forward > 0 and reverse > 0
higher = excess(E_SIZE)
assert abs(higher / excess(E_SIZE / 2) - 4) < 0.2

# Size of the curvature induced by the field itself (no power of tau).
gten = [[(V**2 * delta[a, b] / D**3 - V**4 * K[a] * K[b] / D**5) / 4
         for b in range(2)] for a in range(2)]
induced = np.array([np.sum(F0[1] * (np.gradient(gten[1][b], dk, axis=0)
                                   - np.gradient(gten[0][b], dk, axis=1)))
                    * CELL for b in range(2)])
induced_ratio = norm(induced) * HBAR / (TAU * norm(dipole))
bottom = M * np.sqrt(1 - (W / V)**2)


def clean(x):
    return f"{round(float(x), 5) + 0.0:.5f}"


for dim in (2, 3):
    print(f"{dim}D independent entries: total, ohmic, Hall =", *counts[dim])
print(f"velocity parameter v = {V:.1f} eV A; tilt w = {W:.1f} eV A")
print(f"mass parameter = {M:.3f} eV; chemical potential = {MU:.3f} eV")
print(f"kT = {KT:.3f} eV; relaxation time = {TAU:.0f} fs")
print(f"field = {E_SIZE:.1e} V/A = {E_SIZE * 1e5:.2f} kV/cm")
print(f"conduction-band bottom = {bottom:.5f} eV")
print(f"electron density = {np.sum(F0[1]) * CELL:.4e} A^-2")
print(f"Berry dipole D_x = {dipole[0]:.5f} A")
print("One valley, tensor from finite-field current, A angstrom/V^2:")
for name, idx in (("xxx", (0, 0, 0)), ("xyy", (0, 1, 1)),
                  ("yxy", (1, 0, 1)), ("yxx", (1, 0, 0)),
                  ("xxy", (0, 0, 1))):
    print(f"  {name}: total {clean(single[idx])}, ohmic "
          f"{clean(ohmic1[idx])}, Hall {clean(hall1[idx])}")
print("Same entries from the response formulas, A angstrom/V^2:")
print(f"  band derivative xxx {clean(drude[0, 0, 0])}, "
      f"xyy {clean(drude[0, 1, 1])}")
print(f"  Berry dipole yxx {clean(berry[1, 0, 0])}, "
      f"xxy {clean(berry[0, 0, 1])}")
print(f"converted ohmic xxx = {ohmic1[0, 0, 0] * 100:.3f} uA um/V^2")
print(f"converted Hall yxx = {hall1[1, 0, 0] * 100:.3f} uA um/V^2")
print("Two time-reversed valleys, A angstrom/V^2:")
print(f"  largest ohmic entry {clean(np.abs(ohmic2).max())}, "
      f"Hall yxx {clean(hall2[1, 0, 0])}")
print("Second-order sheet current, one valley, band + Berry-dipole terms, pA/angstrom:")
for degrees in (0, 30, 90):
    angle = np.radians(degrees)
    along = np.array([np.cos(angle), np.sin(angle)])
    across = np.array([-along[1], along[0]])
    jo = response(ohmic1, E_SIZE * along) * 1e12
    jh = response(hall1, E_SIZE * along) * 1e12
    print(f"  {degrees} deg: along E {clean(along @ (jo + jh))}, across: "
          f"ohmic {clean(across @ jo)}, Hall {clean(across @ jh)}")
print("Power density at 30 deg, W/angstrom^2:")
print(f"  field forward {forward:.5e}, field reversed {reverse:.5e}")
print(f"  half difference {(forward - reverse) / 2:.4e}, "
      f"cubic formula {work(drude, E_SIZE * unit30):.4e}")
print("Neglected effects and validity:")
print(f"  higher even orders / second order at 30 deg = {higher:.2e}")
print(f"  coefficients: induced curvature (E_y) / Berry dipole (E_x) = {induced_ratio:.3f}")
print(f"  hbar/tau over Fermi energy from band bottom = "
      f"{HBAR / TAU / (MU - bottom):.3f}")
print(f"  thermal hole factor = {np.exp(-(MU + bottom) / KT):.1e}")
print(f"  tunnelling exponent (untilted estimate) = "
      f"{np.pi * M**2 / (V * E_SIZE):.0f}")
print(f"  energy-gain scale (tilt ignored) v*E*tau/hbar = {V * E_SIZE * TAU / HBAR:.2e} eV")
print(f"  relative shift on doubling mesh spacing = {mesh_shift:.1e}")
print("checks complete")
```

Printed output:

```
2D independent entries: total, ohmic, Hall = 6 4 2
3D independent entries: total, ohmic, Hall = 18 10 8
velocity parameter v = 3.0 eV A; tilt w = 1.0 eV A
mass parameter = 0.050 eV; chemical potential = 0.100 eV
kT = 0.010 eV; relaxation time = 100 fs
field = 2.0e-06 V/A = 0.20 kV/cm
conduction-band bottom = 0.04714 eV
electron density = 8.5571e-05 A^-2
Berry dipole D_x = -0.42937 A
One valley, tensor from finite-field current, A angstrom/V^2:
  xxx: total -0.43025, ohmic -0.43025, Hall 0.00000
  xyy: total -0.14971, ohmic -0.14971, Hall 0.00000
  yxy: total -0.14971, ohmic -0.14971, Hall 0.00000
  yxx: total 0.01588, ohmic 0.00000, Hall 0.01588
  xxy: total -0.00794, ohmic 0.00000, Hall -0.00794
Same entries from the response formulas, A angstrom/V^2:
  band derivative xxx -0.43025, xyy -0.14971
  Berry dipole yxx 0.01588, xxy -0.00794
converted ohmic xxx = -43.025 uA um/V^2
converted Hall yxx = 1.588 uA um/V^2
Two time-reversed valleys, A angstrom/V^2:
  largest ohmic entry 0.00000, Hall yxx 0.03176
Second-order sheet current, one valley, band + Berry-dipole terms, pA/angstrom:
  0 deg: along E -1.72099, across: ohmic 0.00000, Hall 0.06351
  30 deg: along E -1.50678, across: ohmic 0.27108, Hall 0.05500
  90 deg: along E 0.00000, across: ohmic 0.59886, Hall 0.00000
Power density at 30 deg, W/angstrom^2:
  field forward 9.29167e-16, field reversed 9.35194e-16
  half difference -3.0137e-18, cubic formula -3.0136e-18
Neglected effects and validity:
  higher even orders / second order at 30 deg = 4.96e-05
  coefficients: induced curvature (E_y) / Berry dipole (E_x) = 0.044
  hbar/tau over Fermi energy from band bottom = 0.125
  thermal hole factor = 4.1e-07
  tunnelling exponent (untilted estimate) = 1309
  energy-gain scale (tilt ignored) v*E*tau/hbar = 9.12e-04 eV
  relative shift on doubling mesh spacing = 3.1e-11
checks complete
```
